# The Gaussian electron layer in a depleted junctionless double-gate film

## The length fixed by dimensions

An n-type film lies between two identical gates. When the gates have removed nearly all its electrons, the ionized donors bend the electron energy upwards on both sides of the mid-plane. With $x$ measured from the mid-plane, reflection symmetry makes the energy an even function of $x$, and uniform doping gives it a constant curvature.

Atomic units are used in the algebra: $e=\hbar=m_e=4\pi\varepsilon_0=1$. Let $N$ be the donor density, $\kappa$ the relative permittivity of the film, and $T$ the thermal energy, that is, Boltzmann's constant times temperature. Poisson's equation gives the curvature $K=4\pi N/\kappa$, an energy divided by a length squared. The one length that $K$ and $T$ can form, apart from a numerical factor, is

$$L=\sqrt{\frac{T}{K}}=\sqrt{\frac{\kappa T}{4\pi N}},$$

the Debye length of the doping. The electron density cannot enter the width in this limit: the few electrons do not alter the potential, and multiplying their density by a constant leaves its shape unchanged. The mass does not enter classical Boltzmann statistics for the position either. If $h$ is the half thickness, the width must therefore be $L\,f(h/L)$. For a film many Debye lengths thick the walls drop out and $f$ becomes a pure number. It remains to show that this number is $\sqrt{2\pi}$.

## Assumptions and theorem

The film fills $|x|<h$ and has thickness $t=2h$. Its donors are all ionized and are treated as a smooth charge. The channel is long, so that the potential depends on $x$ alone. The electron Fermi level is constant across the film, and the electrons are classical and nondegenerate.

Let $y(x)$ be the electron energy divided by $T$, measured from neutral material. Then $n=Ne^{-y}$. With intrinsic density $n_i$ and equilibrium holes, $p=n_i^2/n=(n_i^2/N)e^{y}$. The electrostatic potential is $\phi=-Ty$ up to a constant, since the electron charge is $-1$. Poisson's equation, $\kappa\phi''=-4\pi(N-n+p)$, becomes

$$L^2y''=1-e^{-y}+\left(\frac{n_i}{N}\right)^2e^{y},\qquad y'(0)=0. \tag{1}$$

The theorem omits the hole term; the condition for this is given below. Define

$$n_0=n(0),\qquad \eta=\frac{n_0}{N},\qquad W=\frac1{n_0}\int_{-h}^{h}n(x)\,dx .$$

Thus $W$ is the thickness of a uniform layer of density $n_0$ that holds the same number of electrons per area.

**Theorem.** Under these assumptions, for $0<\eta<1$,

$$n_0e^{-x^2/2L^2}\le n(x)\le n_0e^{-(1-\eta)x^2/2L^2}, \tag{2}$$

$$-\operatorname{erfc}\!\left(\frac{h}{\sqrt2L}\right)\le \frac{W}{\sqrt{2\pi}L}-1\le\frac1{\sqrt{1-\eta}}-1. \tag{3}$$

Hence $W\to\sqrt{2\pi}\,L$ when $\eta\to0$ and $h/L\to\infty$.

## Proof

**Lemma 1 (bounds on the energy).** Let $z=y-y(0)$. Then

$$(1-\eta)\frac{x^2}{2L^2}\le z(x)\le\frac{x^2}{2L^2}.$$

*Proof.* Since $e^{-y(0)}=\eta$, equation (1) without holes is

$$L^2z''=1-\eta e^{-z},\qquad z(0)=z'(0)=0. \tag{4}$$

At the centre $L^2z''=1-\eta>0$, so $z$ is positive just beside it. Suppose that $z$ first returned to zero at some $x_1>0$. Up to that point $z\ge0$, hence $e^{-z}\le1$ and $z''\ge(1-\eta)/L^2>0$. The slope would then be positive throughout $0<x\le x_1$, and $z$ could not return to zero. Therefore $z\ge0$ everywhere for $x>0$, and by symmetry for $x<0$. It follows that $1-\eta\le L^2z''\le1$. Two integrations from the centre, where $z$ and $z'$ vanish, give the result. ∎

Because $n=n_0e^{-z}$, Lemma 1 is the density bound (2).

**Lemma 2 (the Gaussian integral).**

$$\int_{-h}^{h}e^{-x^2/2L^2}dx=\sqrt{2\pi}\,L\,\operatorname{erf}\!\left(\frac{h}{\sqrt2L}\right).$$

*Proof.* Put $x=\sqrt2Ls$. The integral becomes $2\sqrt2L\int_0^{h/\sqrt2L}e^{-s^2}ds$. The definition $\operatorname{erf}(a)=(2/\sqrt\pi)\int_0^ae^{-s^2}ds$ gives the stated factor $\sqrt2\sqrt\pi$. To see that $\operatorname{erf}(\infty)=1$, square the full integral and use polar coordinates: $(\int_{-\infty}^{\infty}e^{-s^2}ds)^2=2\pi\int_0^\infty re^{-r^2}dr=\pi$. ∎

Integrating the lower bound in (2) and using $\operatorname{erf}=1-\operatorname{erfc}$ gives the left side of (3). Integrating the upper bound over the whole line, which can only increase it, gives $W\le\sqrt{2\pi}L/\sqrt{1-\eta}$, the right side. ∎

For $\eta\to0$ at fixed thickness, the same bounds give

$$W=\sqrt{2\pi}\,L\,\operatorname{erf}\!\left(\frac{h}{\sqrt2L}\right). \tag{5}$$

By (2), the ratio of the true density to the Gaussian lies between $1$ and $e^{\eta x^2/2L^2}$. The profile is therefore Gaussian right up to the surfaces if $\eta h^2/2L^2\ll1$.

The width $W$ is not the root-mean-square distance from the centre. For a thick film, integration by parts gives $\int x^2e^{-x^2/2L^2}dx=L^2\int e^{-x^2/2L^2}dx$, so that distance is $L$.

**Remark (thin film).** For $h\ll L$, expand the exponential before integrating:

$$W\simeq\int_{-h}^{h}\left(1-\frac{x^2}{2L^2}\right)dx=2h-\frac{h^3}{3L^2}=t\left(1-\frac{t^2}{24L^2}\right).$$

The electrons then fill the film almost uniformly, and the walls set the width.

**Remark (unequal gates).** If unequal gate biases move the energy minimum to $x_m$ inside the film, the curvature of $y$ is still $1/L^2$. With $n_0$ now the density at $x_m$, integration on the two sides gives

$$W=\sqrt{\frac\pi2}\,L\left[\operatorname{erf}\frac{h-x_m}{\sqrt2L}+\operatorname{erf}\frac{h+x_m}{\sqrt2L}\right].$$

The width remains $\sqrt{2\pi}L$ while both surfaces are many $L$ from the minimum. It falls to half that value if the minimum reaches one surface of a thick film.

## The first effect of the electron charge

**Proposition 1.** For $h\gg L$ and small $\eta$,

$$W=\sqrt{2\pi}\,L\left[1+(\sqrt2-1)\eta+O(\eta^2)\right]. \tag{6}$$

*Proof.* Multiply (4) by $z'$ and integrate from the centre:

$$\frac{L^2z'^2}{2}=z-\eta(1-e^{-z}).$$

On the right half $z'>0$, so $dx=L\,dz/\sqrt{2[z-\eta(1-e^{-z})]}$. The two halves contribute equally, and

$$W=\sqrt2L\int_0^\infty\frac{e^{-z}\,dz}{\sqrt{z-\eta(1-e^{-z})}}.$$

Since $(1-e^{-z})/z\le1$, the root may be expanded in $\eta$ uniformly in $z$:

$$W=\sqrt2L\left[\int_0^\infty\frac{e^{-z}}{\sqrt z}dz+\frac\eta2J+O(\eta^2)\right],\quad J=\int_0^\infty\frac{e^{-z}-e^{-2z}}{z^{3/2}}dz.$$

The first integral is $\sqrt\pi$, by $z=s^2$. In $J$, integrate $z^{-3/2}$ to $-2z^{-1/2}$. The boundary terms vanish, because the numerator is proportional to $z$ near zero. This leaves

$$J=2\int_0^\infty\frac{2e^{-2z}-e^{-z}}{\sqrt z}dz=2\left(2\sqrt{\frac\pi2}-\sqrt\pi\right)=2\sqrt\pi(\sqrt2-1),$$

which gives (6). ∎

The electrons cancel part of the donor charge where they are densest. This flattens the bottom of the energy well and widens the layer. Integration of (4) at $\eta=10^{-3}$ gives a slope of 0.4145, against $\sqrt2-1=0.4142$. At $\eta=0.3$ the computed width is $1.156\sqrt{2\pi}L$. The linear formula gives 1.124 for this factor, and the upper bound is 1.195.

## Gate bias and the meaning of "thick"

Let $V_G$ be the common gate voltage, $V_{FB}$ its flat-band value, $d$ the oxide thickness and $\kappa_{ox}$ its permittivity. The oxide and its interfaces carry no charge, and the electron Fermi level is held fixed. Continuity of the electric displacement makes the slope of $y$ in the oxide $(\kappa/\kappa_{ox})y'(h)$. Adding the energy rise in the oxide to that in the film gives

$$\frac{V_{FB}-V_G}{T}=y(h)+\frac{\kappa}{\kappa_{ox}}d\,y'(h).$$

In deep depletion $y(h)=\ln(N/n_0)+h^2/2L^2$ and $y'(h)=h/L^2$. Therefore

$$\frac{V_{FB}-V_G}{T}=\ln\frac N{n_0}+\frac{h^2}{2L^2}+\frac{\kappa}{\kappa_{ox}}\frac{dh}{L^2}. \tag{7}$$

The last two terms do not depend on $n_0$. The sheet density $N_s=n_0W$ thus obeys $d\ln N_s/dV_G=1/T$, and one decade needs a gate change $T\ln10$. In this regime the gate changes the height of the Gaussian, not its width.

Holes are densest at the surfaces, where $p=(n_i^2/n_0)e^{h^2/2L^2}$. Neglecting them against the donors while keeping $n_0\ll N$ requires

$$\frac{n_i^2}{N}e^{h^2/2L^2}\ll n_0\ll N. \tag{8}$$

This window closes as $h$ approaches $2L\sqrt{\ln(N/n_i)}$. "Thick" therefore means many Debye lengths, but below this limit. In a thicker film in equilibrium, surface holes screen the gates before the centre can be deeply depleted.

## The quantum layer

**Proposition 2.** For one mass $m$ across a thick film, nondegenerate electrons in the depletion parabola have a Gaussian density with variance

$$\sigma^2=L^2u\coth u,\qquad u=\frac{\omega}{2T},\qquad \omega^2=\frac{4\pi N}{\kappa m}. \tag{9}$$

*Proof.* The potential energy $Tx^2/2L^2$ equals $m\omega^2x^2/2$ with $m\omega^2=T/L^2=4\pi N/\kappa$. Let $H$ be the oscillator Hamiltonian, $q$ its position operator and $P$ its momentum operator. Define $Q(\tau)=e^{-\tau H}qe^{\tau H}$ and $\Pi(\tau)=e^{-\tau H}Pe^{\tau H}$. From $[H,q]=-iP/m$ and $[H,P]=im\omega^2q$,

$$\frac{dQ}{d\tau}=\frac{i\Pi}{m},\qquad \frac{d\Pi}{d\tau}=-im\omega^2Q .$$

Hence $Q''=\omega^2Q$, and the initial values give $Q=q\cosh\omega\tau+(iP/m\omega)\sinh\omega\tau$. Set $\tau=1/T$, $c=\cosh(\omega/T)$ and $s=\sinh(\omega/T)$. Take the matrix element of $e^{-H/T}q=Q\,e^{-H/T}$ between positions $x$ and $x'$. With $\rho(x,x')$ the matrix element of $e^{-H/T}$ and $iP=\partial_x$,

$$x'\rho=cx\rho+\frac{s}{m\omega}\partial_x\rho,\qquad\text{so}\qquad \partial_x\rho=\frac{m\omega}{s}(x'-cx)\rho.$$

The real kernel $\rho$ is symmetric, so $\partial_{x'}\rho=(m\omega/s)(x-cx')\rho$. On the diagonal the two derivatives add:

$$\frac{d}{dx}\rho(x,x)=-2m\omega\frac{c-1}{s}\,x\,\rho(x,x)=-2m\omega\tanh\!\left(\frac{\omega}{2T}\right)x\,\rho(x,x).$$

The solution is a Gaussian of variance $\coth u/(2m\omega)$. Since $1/(2m\omega)=(T/m\omega^2)(\omega/2T)=L^2u$, this is (9). ∎

The effective width is $\sqrt{2\pi}L\sqrt{u\coth u}$. For small $u$, $u\coth u\simeq1+u^2/3$, and the classical result returns. For $u\gg1$ the variance tends to $1/(2m\omega)$, that of the oscillator ground state. The classical theorem thus needs $\omega\ll2T$ as well as deep depletion.

## A silicon film

Take $N=10^{19}\ \mathrm{cm^{-3}}$, $t=10$ nm, 2 nm of SiO2 and 300 K, with $\kappa=11.7$ and $\kappa_{ox}=3.9$. The gates stand 1.00 V below flat band. In atomic units the squared charge is one; in these units it is 1.440 eV nm. With $T=0.02585$ eV and $N=0.01\ \mathrm{nm^{-3}}$,

$$L^2=\frac{11.7\times0.02585}{4\pi\times0.01\times1.440}\ \mathrm{nm^2}=1.67\ \mathrm{nm^2}.$$

Thus $L=1.293$ nm (12.93 angstrom), and $\sqrt{2\pi}L=2.507\times1.293=3.24$ nm (32.4 angstrom). The film is $10/1.293=7.7$ Debye lengths thick. The factor in (5) is 0.99989, so the walls remove about one part in $10^4$ of the width.

The energy rises by $0.02585\times5^2/(2\times1.67)=0.193$ eV from centre to surface. The oxide takes $0.02585\times3\times2\times5/1.67=0.464$ V. Equation (7) leaves $1.000-0.193-0.464=0.343$ eV at the centre, so

$$n_0=10^{19}e^{-0.3427/0.02585}=1.75\times10^{13}\ \mathrm{cm^{-3}},\qquad\eta=1.75\times10^{-6}.$$

The sheet density is $5.67\times10^6\ \mathrm{cm^{-2}}$. A square of side 60 nm holds $2\times10^{-4}$ electron on average, so the Gaussian is an ensemble average, not a charge cloud present at each instant.

Equation (1), solved numerically from this gate bias with both carriers kept, gives $W=3.2404$ nm, equal to (5) at this precision. Solutions at 1.00 and 0.98 V below flat band give a swing of 59.53 mV per decade, as does $T\ln10$. For a 2 nm film with its gates 0.40 V below flat band, the solved width is 1.82 nm, far below $\sqrt{2\pi}L$. The thin-film expansion gives 1.80 nm. This last case tests the classical equations; it does not predict the density in a real 2 nm film, where confinement is strong.

With $n_i=10^{10}\ \mathrm{cm^{-3}}$, the limit below (8) is $h=9.1L$, or about 12 nm. The chosen $h=5$ nm is well inside it, and the surface hole density is only $1.0\times10^{10}\ \mathrm{cm^{-3}}$.

## What a real film changes

A doping near $10^{19}\ \mathrm{cm^{-3}}$ and a thickness near 10 nm are roughly typical of silicon junctionless transistors. A tall fin with gates on both sides has the same electrostatics away from its top and base. The material parameters here are rough, and a different oxide changes (7) but not $W$.

Confinement is not small at this doping. With rough masses 0.92 and 0.19 across the film, $u=0.69$ and 1.52, and (9) widens the layer by 7% and 29%. For a film with (100) surfaces, the six valleys together and hard walls at the surfaces give 3.76 nm, 16% above the classical width. At fixed potential and Fermi level the sheet density falls to 0.74 of its classical value. A finite oxide barrier of 3.1 eV with mass 0.4, in place of hard walls, moves these values to about 3.81 nm and 0.76. For (110) surfaces with hard walls the width is 3.85 nm. At one tenth of the doping, the widenings from (9) are 0.8% and 3.7%, but only in a film still many Debye lengths thick. There $L$ is 4.1 nm, so a 10 nm film is only 2.4 Debye lengths thick, and (9) does not apply to it.

The smooth donor charge is the more serious assumption. The mean donor spacing, $N^{-1/3}=4.6$ nm, exceeds $W$, and a cube of side $W$ contains 0.34 donor on average. For independent donor positions, a volume $dV$ contributes $N G^2dV$ to the variance of the energy at a point, where $G$ is the energy due to one donor there. Summing over the film, with oxides and metal gates included, gives an rms of 0.10 eV at the mid-plane, or $3.9T$. One such shift changes a Boltzmann density by a factor of about 50. This treats donor and electron as points; smoothing the Coulomb core over 1 or 2 nm lowers the rms to 0.09 or 0.08 eV, still about $3T$. The width $\sqrt{2\pi}L$ therefore belongs to the mean-field layer; this estimate does not supply the width in a particular random film.

The ends of the channel matter less for the width. Let $\zeta$ run along the channel from its middle. The extra potential due to source and drain obeys Laplace's equation, and its slowest mode in the film is $\cos(x/\lambda)\cosh(\zeta/\lambda)$. Matching to $\sin[(h+d-|x|)/\lambda]$ in the oxide gives $\kappa\tan(h/\lambda)=\kappa_{ox}\cot(d/\lambda)$, hence $\lambda=6.3$ nm. For a 60 nm gate at low drain bias, with the film ends taken as neutral, this mode narrows the layer by about 0.6% at mid-channel. It also lowers the electron energy there by about 8 meV, which raises the density by about a third above the long-channel value. If the film instead continues ungated at the same doping, the depletion spreads beyond the gate edge and these figures are smaller: with 15 nm extensions, about 0.4%, 5 meV and a fifth. Shorter gates or a large drain bias need a two-dimensional solution.

The depleted electrons are nondegenerate, since $n_0$ is $6\times10^{-7}$ of the band density of states. The flat-band reference is less ideal: there the electron density is 0.36 of the band density of states. Fermi-Dirac statistics for that reference would raise $n_0$ and $N_s$ at the same gate bias by about 14%, without changing $W$. At the depleted centre an isolated donor level 0.045 eV deep would be neutral with probability $7\times10^{-6}$. This is negligible as charge, although these bound electrons would be about four times as many as the free ones. At flat band the same level would leave only 38% of the donors ionized, and $n_0$ at the same $V_{FB}-V_G$ would be 0.40 of the value found above, a larger change than the Fermi-Dirac one and of opposite sign. At this doping the donor levels merge into a band, so an isolated level overstates the effect, and band-gap narrowing is not included. The absolute $n_0$ and $N_s$ are therefore uncertain by more than 14%, while $W$ is not affected. The oxide field is 2.3 MV/cm, below a rough breakdown field of 10 MV/cm. A rectangular barrier of 3.1 eV and mass 0.4 gives film electrons a tunnelling factor of about $10^{-10}$. The bending across the film is 0.17 of the 1.12 eV gap, so there is no band-to-band path from centre to surface. Tunnelling at the drain and leakage injected by the gate are outside this model. At 400 K and fixed doping, the classical width grows as $\sqrt T$ to 3.74 nm. Most of these values are listed in the numerical output.

## Computed results

```
doping = 1.0e+19 cm^-3
film thickness = 10.0 nm
oxide thickness = 2.0 nm
temperature = 300 K
permittivity film, oxide = 11.7, 3.9 (relative)
gate below flat band = 1.00 V
thermal energy = 0.02585 eV
Debye length L = 1.2929 nm = 12.929 angstrom
width sqrt(2 pi) L = 3.2408 nm = 32.408 angstrom
thickness / L = 7.735
erf factor = 0.999890
width, full Poisson solution = 3.2404 nm
centre energy above neutral = 0.3427 eV
centre-to-surface bending = 0.1933 eV
oxide voltage drop = 0.4640 V
centre electron density = 1.750e+13 cm^-3
centre density / doping = 1.75e-06
sheet electron density = 5.669e+06 cm^-2
swing solved, ideal = 59.528, 59.526 mV/decade
thin film: thickness = 2.0 nm
thin film: solved width = 1.8173 nm
electron-charge slope = 0.4145 (formula 0.4142)
width ratio at n0/N = 0.3: 1.1557
upper bound at n0/N = 0.3: 1.1952
masses long, trans = 0.92, 0.19 electron masses
oscillator quantum, long = 0.0358 eV
  u = 0.6922, widening = 1.0746
  widening at doping/10 = 1.0079
oscillator quantum, trans = 0.0788 eV
  u = 1.5232, widening = 1.2943
  widening at doping/10 = 1.0374
quantum width, Si (100) film = 3.7609 nm
quantum / classical width = 1.1606
quantum / classical sheet density = 0.7422
mean donor spacing N^(-1/3) = 4.642 nm
donors in a cube of side W = 0.340
random-donor rms energy = 0.1017 eV
random-donor rms / kT = 3.93
lateral decay length = 6.305 nm
gate length = 60 nm
end-effect width change = -0.62 percent
band density of states Nc = 2.74e+19 cm^-3
degeneracy measure n0/Nc = 6.38e-07
donor binding energy = 0.045 eV
neutral donor fraction = 7.27e-06
intrinsic density = 1.0e+10 cm^-3
surface hole density = 1.01e+10 cm^-3
surface field in silicon = 0.773 MV/cm
oxide field = 2.320 MV/cm
bending / band gap = 0.173 (gap 1.12 eV)
oxide barrier = 3.1 eV, mass = 0.4
oxide tunnelling factor = 1.2e-10
width at 400 K = 3.7421 nm
```
